# Critical disorder for abrupt switching in the mean-field random-field Ising model

Before a switching layer enters a circuit calculation, one has to decide how to represent its state. If the fraction of switched domains is a continuous function of the field, small field steps can follow it. If a finite fraction switches at one field, no refinement of the steps removes the discontinuity, and the solver must allow a jump between two branches. For domains with Gaussian disorder and equal coupling between all pairs, the decision rests on one number: the disorder $R$ compared with $R_c=\sqrt{2/\pi}\,J$, where $J$ is the coupling.

## The model and its conventions

There are $N$ domains with states $s_i=-1$ (down, insulating) or $s_i=+1$ (up, conducting). Their mean is $m=\frac1N\sum_i s_i$. Domain $i$ feels the field

$$f_i=H+h_i+Jm,\qquad J>0 .$$

Here $H$ is the applied field minus the mean switching field. The $h_i$ are independent, fixed in time, and drawn from the density

$$\rho(h)=\frac{1}{\sqrt{2\pi}\,R}\,e^{-h^2/2R^2}.$$

A domain goes up when $f_i>b$, goes down when $f_i<-b$, and otherwise keeps its state. The half-width $b\ge0$ describes the hysteresis of a single domain; the usual random-field Ising model has $b=0$. All of $H,h_i,J,R,b$ are fields. There is no thermal noise, $H$ changes slowly compared with every flip, and $N\to\infty$.

The ramp starts at large negative $H$ with all domains down. As $H$ rises, each upward flip raises $m$, and since $J>0$ this raises every local field. No domain therefore flips back during the rise, and a domain that has become unstable stays unstable until it flips. The order of the flips does not affect the final state.

## First derivation: the state curve and its folds

**The self-consistency equation.** On the rising branch a domain is up if $h_i>b-H-Jm$. For large $N$ the fraction of such domains equals its probability,

$$p=\int_{b-H-Jm}^{\infty}\rho(h)\,dh=\frac12\left[1+\operatorname{erf}\frac{H-b+Jm}{\sqrt2\,R}\right].$$

Since $m=p-(1-p)=2p-1$,

$$m=F_H(m),\qquad F_H(m)=\operatorname{erf}\frac{H-b+Jm}{\sqrt2\,R}. \tag{1}$$

**Which solution is reached.** Equation (1) may have several roots. $F_H$ increases with $m$, and $F_H(-1)>-1$, so repeated application from $m=-1$ gives a rising sequence. If $m^*$ is any root and $m_k\le m^*$, then $m_{k+1}=F_H(m_k)\le F_H(m^*)=m^*$. The sequence cannot pass any root, so it converges to the smallest one.

Now raise the field from $H_1$ to $H_2$. The old smallest root lies below the new one, because $F_{H_2}>F_{H_1}$. Iteration from the old root again rises and is again blocked by the smallest new root. The slow ramp therefore follows the smallest root of (1) at each field.

**The curve in parametric form.** Define

$$x=\frac{H-b+Jm}{R}.$$

Then $m=\operatorname{erf}(x/\sqrt2)$, and solving the definition for $H$ gives

$$H(x)=b+Rx-J\operatorname{erf}\frac{x}{\sqrt2}. \tag{2}$$

The derivative of $\operatorname{erf}(z)$ is $(2/\sqrt\pi)e^{-z^2}$. With $z=x/\sqrt2$ the chain rule supplies a factor $1/\sqrt2$, so

$$\frac{dm}{dx}=\sqrt{\frac2\pi}\,e^{-x^2/2},\qquad
\frac{dH}{dx}=R-\sqrt{\frac2\pi}\,J\,e^{-x^2/2}. \tag{3}$$

The exponential has its largest value, 1, at $x=0$. The sign of $dH/dx$ is thus decided by comparing $R$ with

$$\boxed{R_c=\sqrt{\frac2\pi}\,J\approx0.798\,J} \tag{4}$$

- For $R>R_c$, $dH/dx>0$ everywhere. Each field has one root, which moves continuously. At $x=0$ the slope is
$$\frac{dm}{dH}=\frac{dm/dx}{dH/dx}=\frac{\sqrt{2/\pi}}{R-R_c}. \tag{5}$$
- For $R=R_c$, $dH/dx$ vanishes at $x=0$ and is positive elsewhere. $H(x)$ still increases strictly, so $m$ is continuous, but its slope at $H=b$ is infinite.
- For $R<R_c$, $dH/dx$ is negative in an interval around $x=0$. The curve folds, and the smallest root disappears at the first fold.

**The jump.** Setting $dH/dx=0$ gives $e^{-x^2/2}=R/R_c$. The ramp arrives from $x=-\infty$ and meets the negative solution first:

$$x_s=-\sqrt{2\ln(R_c/R)}. \tag{6}$$

Insert this in (2). Because the error function is odd, $-J\operatorname{erf}(x_s/\sqrt2)=+J\operatorname{erf}\sqrt{\ln(R_c/R)}$, and the jump field is

$$H_j=b+J\operatorname{erf}\sqrt{\ln\frac{R_c}{R}}-R\sqrt{2\ln\frac{R_c}{R}}. \tag{7}$$

The state lands on the remaining root $x_e$ of $H(x)=H_j$. The function $H(x)-b$ is odd and falls from $x_s$ through zero at $x=0$ to $-x_s$. Hence $H_j>b$, and the landing point lies beyond $-x_s$, at positive $m$.

**Hysteresis is a separate question.** Reversing the signs of all states and fields maps the rising branch onto the falling one, because $\rho$ is even. The falling branch is therefore (2) with $b$ replaced by $-b$. For $R\ge R_c$ the two branches are $2b$ apart in field at every $m$. With $b=0$ they coincide, so with equal coupling between all pairs smooth switching then has no hysteresis at all. In this model a smooth loop needs domains that are themselves bistable; with short-range coupling this need not hold. For $R<R_c$ the rising branch crosses $m=0$ in its jump at $H_j$ and the falling one at $-H_j$; the loop width is $2H_j$, and it is nonzero even for $b=0$. The value of $R_c$ does not contain $b$.

## Second derivation: how many flips one flip causes

**The triggering number.** Let the domains with $h_i>h^*$ be up, where $h^*=b-H-Jm=-Rx$. One more flip changes $s_i$ by 2 and $m$ by $2/N$, so every local field rises by $2J/N$. This destabilizes the domains whose $h_i$ lies within $2J/N$ below $h^*$. Their expected number is

$$n=N\rho(h^*)\frac{2J}{N}=2J\rho(-Rx)=\frac{2J}{\sqrt{2\pi}\,R}e^{-x^2/2}=\frac{R_c}{R}\,e^{-x^2/2}. \tag{8}$$

The factors of $N$ cancel: each flip has a weak effect on each of very many domains.

**Avalanches below $n=1$.** The $h_i$ are independent, so each triggered flip triggers $n$ others on average, as long as the avalanche is too small to change $h^*$ noticeably. Successive generations contain $1,n,n^2,\dots$ flips on average, and the mean size is

$$S=1+n+n^2+\dots=\frac1{1-n},\qquad n<1. \tag{9}$$

A finite mean size is a vanishing fraction of $N\to\infty$. The slope follows as well. Raising $H$ by $dH$ destabilizes $N\rho\,dH$ domains directly, each starts $S$ flips, and each flip adds $2/N$ to $m$. Hence $dm/dH=2\rho/(1-n)$. At $x=0$, $2\rho=\sqrt{2/\pi}/R$ and $1-n=(R-R_c)/R$, which reproduces (5).

**Runaway.** On the ramp $n$ starts at zero and would be largest at $x=0$, where it equals $R_c/R$. If $R>R_c$, it never reaches 1. If $R<R_c$, it reaches 1 when $e^{-x^2/2}=R/R_c$, which is (6). The flips then push $x$ towards zero, where $n$ is still larger, and the avalanche feeds itself.

To find where it ends, hold $H$ fixed and move $x$ by $dx$. The next domains need a local-field increase $R\,dx$, while the flips supply $J\,dm=nR\,dx$, by (3) and (8). The avalanche stops when the accumulated supply no longer exceeds the need:

$$\int_{x_s}^{x_e}(1-n)\,dx=0. \tag{10}$$

The surplus gained where $n>1$ is spent where $n<1$. Since $R(1-n)=dH/dx$, this is the condition $H(x_e)=H(x_s)$ of the first derivation. At $R=R_c$, $n$ equals 1 at the single point $x=0$ and there is no surplus. The mean avalanche size diverges as $x$ approaches 0, but no finite fraction of the domains jumps.

## Close to the critical disorder

Let $r=1-R/R_c$ be small and positive. The series $\operatorname{erf}(x/\sqrt2)=\sqrt{2/\pi}\,(x-x^3/6+\dots)$ turns (2) into

$$H-b=Rx-R_c\left(x-\frac{x^3}{6}\right)=R_c\left(-rx+\frac{x^3}{6}\right). \tag{11}$$

The derivative vanishes at $x^2=2r$, so $x_s=-\sqrt{2r}$ and

$$H_j-b=R_c\left[\sqrt2\,r^{3/2}-\frac{2\sqrt2}{6}r^{3/2}\right]=\frac{2\sqrt2}{3}R_c\,r^{3/2}. \tag{12}$$

For the landing point, set (11) equal to (12) and multiply by $6/R_c$:

$$x^3-6rx-4\sqrt2\,r^{3/2}=(x+\sqrt{2r})^2(x-2\sqrt{2r})=0 .$$

The double root is the fold and the single root is the landing point, so $x$ advances by $3\sqrt{2r}$. To leading order $m=\sqrt{2/\pi}\,x$, and

$$\Delta m=\sqrt{\frac2\pi}\;3\sqrt{2r}=6\sqrt{\frac r\pi}. \tag{13}$$

The jump grows from zero as a square root, so a small reduction of disorder below $R_c$ already has a large effect. At $R=0.95R_c$, (13) gives 0.757, against 0.736 from the full equation: the leading law is 3% too high. At $R=R_c$ itself, (11) leaves $H-b=R_cx^3/6$, so $m\approx\sqrt{2/\pi}\,[6(H-b)/R_c]^{1/3}$ for small positive $H-b$.

## A thin NiO switch

Take a film 20 nm thick with domains of side 20 nm and a square device of side 1 µm. The mean switching field is 0.5 MV/cm, and $J=b=0.1$ MV/cm. These are rough values for a volatile threshold switch; $J$ and $b$ are round model parameters, not properties computed from the electronic structure of NiO. Equation (4) gives

$$R_c=0.7979\times0.1\ \text{MV/cm}=0.0798\ \text{MV/cm},$$

or 0.16 V across the film. Finding the disorder at which the largest triggering number equals 1, by numerical integration of the Gaussian, gives the same value.

**Disorder 0.06 MV/cm**, which is $0.752R_c$. The ramp reaches the fold at $x_s=-0.755$, where $m=-0.550$. Then

$$H_j-b=0.1\times0.5498-0.06\times0.7550=0.0097\ \text{MV/cm}.$$

The applied field at the upward jump is $0.5+0.1+0.0097=0.610$ MV/cm. The state lands at $m=0.905$, so $\Delta m=1.455$ out of a full range of 2. One population of two million random domains, flipped one at a time, jumps by 1.449; other samples of this size differ by up to about 0.01. The downward jump comes at 0.390 MV/cm, and the loop is 0.219 MV/cm wide. Most of that width is $2b=0.2$ MV/cm. The coupling makes the switching abrupt but adds little to the width.

**Disorder 0.10 MV/cm**, which is $1.253R_c$, with all else unchanged. At $m=0$ one flip triggers $n=0.798$ others, so the mean avalanche contains $1/(1-0.798)\approx4.9$ domains; the simulated mean is 5.0. The largest jump in $m$ among two million domains is 0.0002 to 0.0003, depending on the sample. The rise from 10% to 90% of domains up takes 0.096 MV/cm, and the loop width at $m=0$ is 0.2 MV/cm. This device has hysteresis without a macroscopic jump.

## What each derivation assumes

Both derivations need $J>0$, equal coupling between all pairs, slow driving and no thermal flips. They use the disorder differently. The first replaces the fraction of up domains by its probability. It gives the whole curve, including the landing point, but says nothing about individual avalanches. The second needs the density of thresholds at the point reached, together with their independence. It gives avalanche sizes and locates the runaway, but needs the balance (10) to say where the runaway ends.

Neither needs a Gaussian until the density is inserted. For a general continuous density, $H=b-h^*-Jm$ and $dm=-2\rho(h^*)\,dh^*$ give $dH=-(1-2J\rho)\,dh^*$. A jump occurs if $2J\rho$ exceeds 1 anywhere. The peak density matters, and the standard deviation enters through the shape.

A uniform density between $-W$ and $W$ shows the difference. There $\rho=1/(2W)$ and $n=J/W$ throughout, so the boundary is $W=J$. The standard deviation is $W/\sqrt3$, and its critical value is $J/\sqrt3\approx0.577J$, lower than for the Gaussian. At the boundary $n=1$ for all domains at once, and they all flip at $H=b$. The jump is then complete instead of growing from zero, so the square-root law (13) is not general. Its coefficient belongs to the Gaussian, and its exponent is set by the flatter side of the peak of the density: $\Delta m\propto r^{1/2}$ when that side falls quadratically, $\propto r$ for a peak with a cusp on both sides, and $\propto r^{1/4}$ when one side falls as the fourth power.

## Where a real device departs from the model

**Range of the coupling.** For the parameters chosen here, this is the largest of the departures computed. On a periodic lattice of $50\times50$ domains, with $R=0.06$ MV/cm and the same total coupling shared among a square neighbourhood, the largest jump in $m$, averaged over 12 samples, is

| Neighbours | Jump in $m$ |
|---|---|
| 8 | 0.058 |
| 48 | 0.66 |
| 440 | 1.48 |

With 8 neighbours the macroscopic jump is gone, although $R$ is well below the mean-field $R_c$. With 48 neighbours the jump varies by about 0.2 between samples, so its mean is only a rough value: 48 samples give about 0.5, and a $100\times100$ lattice gives about 0.3, so this value depends on the lattice size and is not shown to be a macroscopic jump. With 440 neighbours, a reach of 10 domains or 200 nm, the jump on the periodic lattice is close to the mean-field one. With open edges, where missing neighbours contribute no field, it drops to about 0.9 on the same $50\times50$ lattice. At this disorder formula (4) thus predicts the right regime for the longest range tested, while for short-range coupling it predicts a jump that does not occur. The test does not show how far the critical disorder itself shifts at each range.

**Number of domains.** The device holds 2500. With equal coupling between all pairs, the largest jump is $1.46\pm0.06$ at $R=0.06$ MV/cm and $0.056\pm0.019$ at 0.10 MV/cm, where the ranges are standard deviations between samples. The two regimes remain distinct, but the smooth one now has visible steps.

**Load resistance.** When domains conduct, a series resistor $R_s$ takes part of the voltage. For film thickness $d$, area $A$ and on-state conductivity $\sigma$, with current proportional to the up fraction, the source voltage is $V=Ed\,[1+q(1+m)/2]$, where $q=R_s\sigma A/d$. Differentiating at fixed $V$ and $m=0$ gives

$$-\frac{dE}{dm}=E\,\frac{q/2}{1+q/2}.$$

This is subtracted from $J$. For 50 Ω and 10 S/m, $q=0.025$, and at 0.5 MV/cm the loss is 0.0062 MV/cm. With this value the critical disorder falls by 6%, to 0.075 MV/cm. The loss is proportional to $E$, and at $m=0$ the rising branch lies at 0.6 MV/cm and the falling one at 0.4 MV/cm, so the critical disorders of the two branches are about 0.074 and 0.076 MV/cm. Both example disorders stay on their own sides of these values, but a film with $R$ between 0.076 and 0.080 MV/cm would change from abrupt to smooth in both directions.

The small effect of the load rests on the assumed conductivity. At 100 S/m, $q=0.25$ and the loss at 0.5 MV/cm is 0.056 MV/cm. Because the loss is proportional to $E$, the critical disorder is then roughly 0.03 MV/cm on the rising branch and 0.04 MV/cm on the falling one. Even the film with $R=0.06$ MV/cm switches smoothly in both directions as the source voltage changes. For a more conducting device, the load must therefore be included before $R$ is compared with $R_c$.

**Temperature.** Suppose the barrier of a domain falls linearly with field, with slope $\varepsilon_0\varepsilon_rEv$, the field derivative of the dielectric energy $\frac12\varepsilon_0\varepsilon_rE^2v$ of its volume $v$, taken at 0.5 MV/cm with $\varepsilon_r=12$, roughly the static value for NiO. At 300 K, with an attempt rate of $10^{12}$ s⁻¹ and a ramp of 1000 MV/cm per second, an isolated domain flips on average 0.014 MV/cm before its athermal threshold, with a spread of 0.001 MV/cm. To a first approximation the common shift acts like a smaller $b$; the spread is small beside $R$. Close to $R_c$ the jump is rounded at this ramp rate: at $R=0.95R_c$ the rise of $m$ from $-0.2$ to $0.2$ takes about 0.0006 MV/cm, while at $R=0.06$ MV/cm it stays abrupt. In the coupled film the shift at $m=0$ is somewhat smaller than for an isolated domain, about 0.0125 MV/cm at $R=0.10$ MV/cm and 0.011 MV/cm at $R=0.06$ MV/cm, because the flips of other domains make the local field rise faster than the applied one. Smaller domains have a smaller barrier slope and are affected more.

**Heating, breakdown and filaments.** For uniform current and electrodes that hold their temperature, the peak heating is $\sigma E^2d^2/(8\kappa)$. With thermal conductivity $\kappa=10$ W/(m K) this is 0.13 K at 0.5 MV/cm and 0.33 K at 0.81 MV/cm for 10 S/m, and ten times larger for 100 S/m. Bringing 99.9% of domains up at the higher disorder takes 0.81 MV/cm, or 27% of an assumed rough breakdown field of 3 MV/cm. Resistive switching in NiO, however, can proceed through conducting filaments. These concentrate the current, so the heating can be far larger than this estimate, and they couple domains along the current path more strongly than others. The assumption of equal coupling then fails, and the numbers above describe the model film, not a measured device. The numerical output lists the remaining values.

## Computed values

```
coupling J = 0.100 MV/cm
domain half-width b = 0.100 MV/cm
mean switching field = 0.500 MV/cm
film thickness = 20 nm
domain side = 20 nm
device side = 1000 nm
critical disorder, formula = 0.079788 MV/cm
critical disorder, integrals = 0.079788 MV/cm
critical disorder as voltage = 0.1596 V
R_c/J = 0.797885
low disorder R = 0.060 MV/cm, R/R_c = 0.7520
  x at jump start = -0.7550, at landing = 1.6696
  m before = -0.5498, after = 0.9050
  jump in m, theory = 1.4548
  jump in m, 2e6 domains = 1.4486
  H_j - b, formula = 0.009675 MV/cm
  H_j - b, iteration = 0.009675 MV/cm
  H_j, 2e6 domains = 0.10969 MV/cm
  applied field at up jump = 0.6097 MV/cm
  applied field at down jump = 0.3903 MV/cm
  loop width = 0.2194 MV/cm
  m at H=0 for b=0: -/+ 0.8370
high disorder R = 0.100 MV/cm, R/R_c = 1.2533
  flips triggered per flip at m=0 = 0.7979
  mean avalanche at m=0, theory = 4.948 domains
  mean avalanche at m=0, simulated = 5.035 domains
  largest jump in m, 2e6 domains = 0.000216
  slope dm/dH at m=0 = 39.48 per MV/cm
  10-90 % switching width = 0.0963 MV/cm
  loop width at m=0 = 0.2000 MV/cm
R=0.95 R_c: jump theory 0.7361, sim 0.7308
R=1.05 R_c: largest simulated jump 0.0032
domains in device = 2500
  jump at low R = 1.461, spread 0.063
  jump at high R = 0.056, spread 0.019
  low R, 8 neighbours: jump in m = 0.058
  low R, 48 neighbours: jump in m = 0.663
  low R, 440 neighbours: jump in m = 1.477
temperature = 300 K, rel. permittivity = 12
attempt rate = 1e+12 1/s
ramp rate = 1000 MV/cm per s
thermal field scale = 0.000975 MV/cm
thermal threshold lowering = 0.01400 MV/cm
thermal threshold spread = 0.00125 MV/cm
on conductivity = 10 S/m, load = 50 ohm
coupling lost to load = 0.00617 MV/cm
critical disorder with load = 0.07486 MV/cm
thermal conductivity = 10 W/(m K)
peak Joule heating = 0.1250 K
field for 99.9 % up at high R = 0.8092 MV/cm
assumed rough breakdown field = 3.0 MV/cm
fraction of breakdown field = 0.270
```
